# Camel's back and longitudinal mass in the X1–X3 model of GaP

## Question

I am trying to use a two-band model for the conduction band of GaP near X. The lower state is $X_1$, the upper one $X_3$, and their splitting is $\Delta$. A term linear in $k$ couples them along $\Gamma$–X. My rough GaP-like inputs are

- $\Delta=0.35$ eV and coupling $P=0.135$ eV nm;
- longitudinal mass $m=0.90\,m_0$ before the $X_1$–$X_3$ coupling is included;
- transverse mass $m_t=0.25\,m_0$ and lattice constant 0.545 nm.

When I expand the lower band at X, I get a negative longitudinal mass, so X cannot be the minimum. Below which splitting does a minimum survive off X, and how deep is it? And which longitudinal mass should I quote? A curvature, a carrier density and a cyclotron spacing seem to give different answers.

## Answer

Your negative mass is correct: it describes the top of the small barrier at X. The expansion must be made about the displaced minimum instead. The whole lower band can be written as a perfect square, which settles the threshold and the depth together.

### The Hamiltonian and its assumptions

Let $\mathbf k$ be measured from X, with $z$ along $\Gamma$–X. I neglect spin, keep two bands, and stop at second order in $\mathbf k$.

The point group at X is $D_{2d}$. Under its fourfold rotation-reflection about $z$, and under a twofold rotation about $x$, the product of an $X_1$ and an $X_3$ function changes sign. An off-diagonal term must therefore contain a function of $\mathbf k$ that changes sign under both operations. Through second order there are two: $k_z$ and $k_xk_y$. A diagonal term must be unchanged by both, which leaves $1$, $k_z^2$ and $k_x^2+k_y^2$.

Time reversal fixes the phases. Since X and $-$X differ by a reciprocal-lattice vector, the two basis functions can be chosen real, and then $H(-\mathbf k)=H(\mathbf k)^*$. The odd coupling is imaginary and the even one real.

On the axis, $k_x=k_y=0$. Write $k=k_z$, and assume that the remote bands give both states the same curvature $A=\hbar^2/2m$:

$$
H(k)=\begin{pmatrix}Ak^2-\Delta/2&-iPk\\ iPk&Ak^2+\Delta/2\end{pmatrix},
\qquad A,P,\Delta>0.
$$

The mass $m$ contains the free-electron term and the remote bands, but not the coupling between these two states. It is not yet an observable mass.

### Threshold, position and depth

The eigenvalues satisfy

$$
(Ak^2-E)^2-\frac{\Delta^2}{4}-P^2k^2=0 .
$$

Define the local gap between the two bands,

$$
S(k)=\sqrt{\Delta^2+4P^2k^2}.
$$

The lower band is then $E=Ak^2-S/2$. Now eliminate $k^2=(S^2-\Delta^2)/(4P^2)$ and define $\Delta_0=P^2/A$:

$$
E=\frac{S^2-\Delta^2}{4\Delta_0}-\frac S2
=\frac{(S-\Delta_0)^2}{4\Delta_0}-\frac{\Delta_0^2+\Delta^2}{4\Delta_0}.
$$

The last term does not depend on $k$. The gap $S$ starts at $\Delta$ for $k=0$ and grows with $|k|$, so there are two cases.

- If $\Delta<\Delta_0$, $S$ reaches $\Delta_0$ at two opposite values of $k$. The square vanishes there, and these are the minima.
- If $\Delta\ge\Delta_0$, the square is smallest at $k=0$, and X is the single minimum.

The threshold is therefore

$$
\boxed{\Delta_0=\frac{P^2}{A}=\frac{2mP^2}{\hbar^2}}.
$$

Below it, setting $S(k_m)=\Delta_0$ gives the position:

$$
k_m=\frac{\sqrt{\Delta_0^2-\Delta^2}}{2P}.
$$

Let $\varepsilon=E-E_{\min}=(S-\Delta_0)^2/(4\Delta_0)$. At X, $S=\Delta$, so the depth of the minima below X is

$$
\boxed{D=\frac{(\Delta_0-\Delta)^2}{4\Delta_0}}.
$$

With your inputs, $\hbar^2/2m_0=0.038100$ eV nm² gives $A=0.038100/0.90=0.042333$ eV nm². Hence

$$
\Delta_0=\frac{0.135^2}{0.042333}=0.4305\ \text{eV},
$$

$$
k_m=\frac{\sqrt{0.4305^2-0.35^2}}{2(0.135)}=0.93\ \text{nm}^{-1},
$$

$$
D=\frac{(0.4305-0.35)^2}{4(0.4305)}\ \text{eV}=3.8\ \text{meV}.
$$

The minima lie about 8% of the $\Gamma$–X distance from X. The depth is small because it is quadratic in the distance from threshold.

### The curvature mass

Differentiate $\varepsilon$ twice, with primes denoting derivatives with respect to $k$:

$$
\varepsilon''=\frac{(S')^2+(S-\Delta_0)S''}{2\Delta_0},
\qquad S'=\frac{4P^2k}{S}.
$$

At the minimum the term with $S''$ vanishes. Substituting $k_m$ gives

$$
\varepsilon''(k_m)=\frac{16P^4k_m^2}{2\Delta_0^3}
=\frac{2P^2(\Delta_0^2-\Delta^2)}{\Delta_0^3}
=2A\left[1-\left(\frac{\Delta}{\Delta_0}\right)^2\right],
$$

where the last step uses $P^2=A\Delta_0$. Since $\varepsilon''=\hbar^2/m^*$ and $2A=\hbar^2/m$,

$$
\boxed{m^*=\frac{m}{1-(\Delta/\Delta_0)^2}}.
$$

Here $\Delta/\Delta_0=0.813$, so $m^*=0.90/(1-0.661)=2.7\,m_0$.

At X, on the other hand, $S'=0$ and $S''=4P^2/\Delta$. This gives $\varepsilon''(0)=2A(1-\Delta_0/\Delta)$ and

$$
m_X=\frac{m}{1-\Delta_0/\Delta}=-3.9\,m_0 ,
$$

which is your negative result.

Two limits show what the coupling does. At $\Delta=\Delta_0$, the expansion $S\simeq\Delta_0+2P^2k^2/\Delta_0$ gives $\varepsilon\simeq P^4k^4/\Delta_0^3$. The quadratic term is absent and the curvature mass diverges. As $\Delta\to0$, $m^*\to m$ and $D\to\Delta_0/4$. At $\Delta=0$ the bands cross at X, and the lower one, $Ak^2-P|k|$, has a cusp there, so no mass can be assigned to X.

### The mass inferred from carrier density

For nondegenerate electrons with a parabolic transverse energy, the transverse integral factors out. What remains is

$$
Z=\int_{-\infty}^{\infty}e^{-\varepsilon(k)/k_BT}\,dk .
$$

A single parabola of mass $M$ would give $Z=\sqrt{2\pi Mk_BT}/\hbar$. If you describe the conduction band by three complete X valleys, the equivalent mass is therefore

$$
m_{\rm th}=\frac{\hbar^2Z^2}{2\pi k_BT}.
$$

At low temperature each X valley contains two separate parabolic wells. They double $Z$ and thus multiply the mass by four: $m_{\rm th}\to4m^*=10.6\,m_0$. If you count six separate minima instead, divide $m_{\rm th}$ by four. The density is the same in either convention.

The first thermal correction follows from using $S$ as the variable. From $k=\sqrt{S^2-\Delta^2}/(2P)$,

$$
Z=\frac1P\int_\Delta^\infty g(S)\,e^{-(S-\Delta_0)^2/(4\Delta_0k_BT)}\,dS,
\qquad g=\frac{S}{\sqrt{S^2-\Delta^2}}.
$$

The exponential is a Gaussian of variance $2\Delta_0k_BT$. For $k_BT\ll D$ the lower limit contributes negligibly, and expanding $g$ about $\Delta_0$ gives $Z\propto\sqrt{T}\,[g+\Delta_0k_BT\,g'']$. Since $g''/g=3\Delta^2/(\Delta_0^2-\Delta^2)^2$ at $S=\Delta_0$, squaring $Z$ yields

$$
m_{\rm th}\simeq4m^*\left[1+\frac{6\Delta^2\Delta_0k_BT}{(\Delta_0^2-\Delta^2)^2}\right].
$$

So the mass first rises with temperature. This expansion cannot be used at 77 K, where $k_BT=6.6$ meV already exceeds $D$. The full integral gives $10.9\,m_0$ at 77 K and $6.1\,m_0$ at 300 K, or $2.7\,m_0$ and $1.5\,m_0$ per minimum in the six-minimum convention. The near agreement at 77 K with the low-temperature value does not mean that the pockets are still separate.

### The mass inferred from Landau levels

Put a magnetic field $B$ along $y$, normal to the valley axis, and take $k_y=0$. I keep only the lower band and neglect the field's coupling to the upper one, since the level spacing found below is far smaller than the gap $S$. The components $k_x$ and $k_z$ then fail to commute, with a commutator of magnitude $eB/\hbar$. In the $k_z$ representation, $k_x$ becomes $i(eB/\hbar)\,d/dk$ up to a sign, and

$$
H_B=\varepsilon(k)-\frac{\hbar^2}{2m_t}\left(\frac{eB}{\hbar}\right)^2\frac{d^2}{dk^2}.
$$

This is a double-well problem in $k$-space. Near one minimum, $\varepsilon\simeq\hbar^2(k-k_m)^2/2m^*$. An operator $-c\,d^2/dq^2+aq^2$ has level spacing $2\sqrt{ac}$, so the weak-field spacing is

$$
\hbar\omega_c=\frac{\hbar eB}{\sqrt{m_tm^*}} .
$$

A measured spacing defines a cyclotron mass $m_c$, and the parabolic formula then assigns the longitudinal mass $m_c^2/m_t$.

At 10 T the parabolic spacing would be 1.42 meV. Solving the double well gives 1.32 meV between the first two doublets, hence $m_c=0.875\,m_0$ and

$$
\frac{m_c^2}{m_t}=\frac{0.875^2}{0.25}\,m_0=3.1\,m_0 .
$$

That is about 15% above $m^*$, because the levels sample the nonparabolic well. Tunnelling through X splits the lowest doublet by about $4\times10^{-5}$ meV, which is negligible beside the level spacing.

So quote $2.7\,m_0$ for the curvature at the minimum. For a density or a finite-field spacing, state the temperature or field and the valley convention as well.

### How firm are these numbers?

**The splitting.** With $P$ and $m$ held fixed, $\Delta=0.33$ eV gives $D=5.9$ meV and $m^*=2.2\,m_0$, while $\Delta=0.37$ eV gives 2.1 meV and $3.4\,m_0$. An error of 20 meV in the splitting thus changes the depth by roughly half.

**Unequal remote-band curvatures.** Replace $A$ by $A(1+\eta)$ for $X_1$ and $A(1-\eta)$ for $X_3$, with $|\eta|<1$. The lower band becomes

$$
E=Ak^2-\tfrac12\sqrt{(\Delta-2\eta Ak^2)^2+4P^2k^2}.
$$

To second order, the root is $\Delta+2(P^2-\eta A\Delta)k^2/\Delta$. The coefficient of $k^2$ in $E$ is therefore $A(1+\eta)-P^2/\Delta$, and X becomes a local maximum along the axis when $\Delta<P^2/[A(1+\eta)]$. At fixed $\Delta$, $P$ and $A$:

| $\eta$ | Threshold (eV) | Depth (meV) | $m^*/m_0$ |
|---:|---:|---:|---:|
| $-0.1$ | 0.478 | 7.2 | 2.1 |
| $+0.1$ | 0.391 | 1.3 | 4.2 |

A 10% asymmetry matters even more than the 20 meV error in $\Delta$. These two values of $\eta$ are illustrations, not estimates for GaP. With your other inputs, X stops being a maximum along the axis once $\eta$ exceeds $\Delta_0/\Delta-1=0.23$.

**Transverse coupling.** Off the axis, symmetry also allows an off-diagonal energy $w=Ck_xk_y$. In second-order perturbation theory, the remote bands' contribution to the transverse curvature is $\tfrac12\hbar^2(1/m_t-1/m_0)$ for each state. Suppose that these bands lie on one side in energy, that their distance is large compared with $\Delta$, and that both states have the same $m_t$. The coefficient $C$ consists of two sums over the remote states, one for each order in which the $k_x$ and $k_y$ couplings act. Each term is a product of two momentum matrix elements divided by an energy difference. The Cauchy–Schwarz inequality then limits each sum to the amount above, so

$$
|C|\le\hbar^2\left(\frac1{m_t}-\frac1{m_0}\right)=0.229\ \text{eV nm}^2.
$$

At the minimum the energy changes by $-\tfrac12\sqrt{\Delta_0^2+4w^2}+\tfrac12\Delta_0\simeq-w^2/\Delta_0$. With $\langle k_x^2\rangle=\langle k_y^2\rangle=m_tk_BT/\hbar^2$, the largest allowed $C$ gives a mean shift of about $-0.9$ meV at 300 K. At X the same argument gives $-w^2/\Delta$, so the shifts partly cancel in the barrier height. Under these assumptions, even the largest $C$ lowers the barrier seen off the axis by only about $0.87(\Delta_0/\Delta-1)=0.2$ meV on average. The density-derived mass has no such cancellation, because the coupling lowers all off-axis states. With the largest $C$, the three-dimensional thermal integral raises $m_{\rm th}$ from $10.9$ to $11.1\,m_0$ at 77 K and from $6.1$ to $6.6\,m_0$ at 300 K. If the two states have different transverse masses, the splitting itself changes with $k_x$ and $k_y$. That also shifts the barrier and is not included here.

**Degenerate filling.** At zero temperature, a Fermi level at the X saddle fills, at each $k$, a transverse disc of area $2\pi m_t(D-\varepsilon)/\hbar^2$. Including spin and three X valleys,

$$
n=\frac{3m_t}{2\pi^2\hbar^2}\int_{\varepsilon<D}(D-\varepsilon)\,dk
=2.8\times10^{18}\ \text{cm}^{-3}.
$$

Six parabolic pockets filled to the same energy would give $2.6\times10^{18}$ cm⁻³. For non-interacting electrons in a rigid band, the pockets are joined through X above the first density, even without thermal smearing.

### Comparison with real GaP

GaP is an indirect semiconductor with its conduction minima at or near X, and your splitting is a reasonable rough value. The depth is less certain. It is a small difference between larger terms, and a modest curvature asymmetry changes it strongly. Take 3.8 meV as the result of this model with your inputs, not as a prediction for GaP. If the depth is of this size, the assumption of separate parabolic pockets fails in a GaP light-emitting diode near room temperature: $k_BT=26$ meV is about seven times $D$. In this model, that lowers the density-derived mass per minimum from $2.7\,m_0$ to $1.5\,m_0$, or to $1.6\,m_0$ with the largest transverse coupling. The zero-temperature filling density of about $3\times10^{18}$ cm⁻³ should not be carried over to doped GaP. At that density each electron occupies a sphere of radius 4.4 nm. With a dielectric constant near 11, the Coulomb energy at that distance is about 30 meV, eight times $D$. An effective-mass donor in this band binds by roughly 55 meV, and the Mott criterion puts the metal–insulator transition at about $10^{19}$ cm⁻³ or higher. At $3\times10^{18}$ cm⁻³ and low temperature, the electrons therefore sit on donors and do not fill the pockets as a free Fermi gas. The model also leaves out the dressing of the electron by lattice vibrations, whose effect I have not estimated here.

The numerical output below gives more digits. Its value of $C$ is the upper bound derived above, and its transverse shifts use that bound.

## Computed results

```
INPUTS (rough GaP-like values)
X3-X1 splitting = 0.350 eV
linear coupling P = 0.135 eV nm
remote-band longitudinal mass m = 0.90 m0
transverse mass mt = 0.25 m0
lattice constant = 0.545 nm
hbar^2/(2 m0) = 0.038100 eV nm^2
A = hbar^2/(2m) = 0.042333 eV nm^2
CAMEL'S BACK
symmetry-allowed terms through second order = 8
threshold splitting, formula = 0.43051 eV
threshold splitting, numerical = 0.43051 eV
splitting / threshold = 0.8130
minimum distance from X, formula = 0.9285 1/nm
minimum distance from X, numerical = 0.9285 1/nm
distance / Gamma-X length = 0.0805
depth below X, formula = 3.7644 meV
depth below X, numerical = 3.7644 meV
curvature mass at minimum, formula = 2.6544 m0
curvature mass at minimum, numerical = 2.6544 m0
curvature mass at X = -3.9124 m0
mass anisotropy at minimum m*/mt = 10.62
SENSITIVITY
splitting 0.33 eV: depth = 5.867 meV, m* = 2.182 m0
splitting 0.37 eV: depth = 2.126 meV, m* = 3.443 m0
asymmetry -0.1: threshold = 0.4783 eV, depth = 7.221 meV, m* = 2.077 m0
asymmetry +0.1: threshold = 0.3914 eV, depth = 1.321 meV, m* = 4.156 m0
TEMPERATURE AND FILLING
low-temperature three-valley mass 4m* = 10.618 m0
T = 0.5 K: kT = 0.043 meV, three-valley thermal mass = 10.655 m0
T = 77 K: kT = 6.635 meV, three-valley thermal mass = 10.867 m0
T = 300 K: kT = 25.852 meV, three-valley thermal mass = 6.089 m0
density filling to X saddle = 2.840e+18 cm^-3
same, six parabolic pockets = 2.563e+18 cm^-3
kx*ky coupling coefficient C = 0.2286 eV nm^2
kx*ky mean shift at 300 K, numerical = -0.859 meV
kx*ky mean shift at 300 K, formula = -0.873 meV
LANDAU LEVELS, FIELD NORMAL TO AXIS
magnetic field = 10.0 T
lowest level above band minimum = 0.6935 meV
spacing of first two doublets = 1.3228 meV
parabolic spacing = 1.4211 meV
cyclotron mass from spacing = 0.8752 m0
apparent longitudinal mass from spacing = 3.064 m0
tunnel splitting of lowest doublet = 3.786e-05 meV
```
